# Unfolding Metal–Monolayer Supercell Bands and Assigning a Hybridized Band Edge

## What goes wrong with an unchecked projection

Take a semiconducting monolayer on a metal slab, with its bands calculated in a common supercell. The band list stops 0.20 eV above the Fermi level, and the states are projected onto the monolayer conduction band at its valley. If the projected weights are rescaled to add to one, their median in the example below lies at −0.33 eV. The complete list puts it at +0.53 eV. The cut list held 0.3% of the conduction weight, and rescaling concealed the loss.

The unfolding option assigns supercell states to monolayer momenta. Its weights obey sum rules that expose such a loss. These rules do not show that a sharp band exists, so a second criterion is needed before an energy is called a band edge.

## What the option computes

Let the monolayer have primitive vectors $\mathbf a_i$ and the supercell $\mathbf A_i=N\mathbf a_i$. One supercell momentum $\mathbf K$ then represents $N^2$ monolayer momenta,
$$
\mathbf k_j=\mathbf K+\mathbf G_j ,
$$
where the $\mathbf G_j$ are supercell reciprocal vectors, no two of which differ by a primitive reciprocal vector.

Assume first that all local orbitals are orthonormal. For $L$ supercells, with orbital $i$ at $\mathbf r_i$, the supercell Bloch orbital is
$$
|\mathbf K,i\rangle=\frac1{\sqrt L}\sum_{\mathbf A}e^{i\mathbf K\cdot(\mathbf r_i+\mathbf A)}|i,\mathbf A\rangle .
$$
A primitive Bloch sum of monolayer orbital type $\alpha$ runs over all $LN^2$ primitive cells and carries the phase $e^{i\mathbf k\cdot(\mathbf r_i+\mathbf A)}$. With $\mathbf k=\mathbf K+\mathbf G$,
$$
e^{i\mathbf k\cdot(\mathbf r_i+\mathbf A)}
=e^{i\mathbf G\cdot\mathbf r_i}\,e^{i\mathbf G\cdot\mathbf A}\,e^{i\mathbf K\cdot(\mathbf r_i+\mathbf A)},
\qquad e^{i\mathbf G\cdot\mathbf A}=1 .
$$
The normalization $1/\sqrt{LN^2}$ supplies an additional $1/N$, so
$$
|\mathbf k,\alpha\rangle=\frac1N\sum_{i\in\alpha}e^{i\mathbf G\cdot\mathbf r_i}|\mathbf K,i\rangle .
$$
The sum contains no metal orbital. If $u_\alpha(\mathbf k)$ is the normalized conduction eigenvector of the isolated monolayer, then
$$
|c,\mathbf k\rangle=\sum_\alpha u_\alpha(\mathbf k)|\mathbf k,\alpha\rangle,\qquad
W_n(\mathbf k)=|\langle c,\mathbf k|n,\mathbf K\rangle|^2 ,
$$
where $|n,\mathbf K\rangle$ is a coupled eigenstate with energy $E_n$.

## Two conservation rules

The coupled eigenstates at $\mathbf K$ form a complete orthonormal set. Hence
$$
\sum_nW_n(\mathbf k)
=\langle c,\mathbf k|\Big(\sum_n|n,\mathbf K\rangle\langle n,\mathbf K|\Big)|c,\mathbf k\rangle=1 .
$$
This rule concerns one momentum and all eigenstates. It fails if the band list is incomplete.

The second rule concerns one eigenstate and all momenta. Primitive Bloch sums at different $\mathbf k_j$ are orthogonal because $N^{-2}\sum_{i\in\alpha}e^{i(\mathbf G_j-\mathbf G_l)\cdot\mathbf r_i}=\delta_{jl}$. Their number is $N^2$ times the number of orbitals per primitive cell, which is the number of monolayer orbitals in the supercell. They therefore span the monolayer space, and
$$
\sum_{j,\alpha}|\langle\mathbf k_j,\alpha|n,\mathbf K\rangle|^2
+\sum_{m\in\mathrm{metal}}|\langle m|n,\mathbf K\rangle|^2=1 .
$$
This rule fails if a folded momentum is missing or counted twice. The two rules detect different faults, so both are needed.

## What the moments say

Write $H=H_{\rm ML}+H_{\rm metal}+V$, where $V$ contains hopping between the layers and nothing else. The spectral theorem gives
$$
\sum_nE_nW_n=\langle c,\mathbf k|H|c,\mathbf k\rangle
=\varepsilon_c(\mathbf k)+\langle c,\mathbf k|V|c,\mathbf k\rangle=\varepsilon_c(\mathbf k).
$$
The last term vanishes because $V$ takes a monolayer state into the metal. The centroid of the complete spectrum thus stays at the bare energy $\varepsilon_c$, however strong the hopping, and cannot measure the shift of the edge. If the contact also adds a potential $U$ inside the monolayer, the centroid moves by $\langle c,\mathbf k|U|c,\mathbf k\rangle$.

For hopping alone, $H|c,\mathbf k\rangle=\varepsilon_c|c,\mathbf k\rangle+V|c,\mathbf k\rangle$, and the two terms are orthogonal. Taking the squared norm and subtracting $\varepsilon_c^2$ gives the variance
$$
\sigma^2(\mathbf k)=\sum_n(E_n-\varepsilon_c)^2W_n
=\sum_{m\in\rm metal}|\langle m|H|c,\mathbf k\rangle|^2 .
$$
It follows from the contact hoppings and the isolated monolayer's eigenvector, without diagonalizing the coupled system.

## From conserved weight to an assigned energy

Order the eigenstates by energy. Let $E_{\rm med}$ be the first energy at which the cumulative weight reaches one half. Any interval with more than half the weight contains $E_{\rm med}$, for two reasons:

- An interval entirely above $E_{\rm med}$ would add more than one half to the half or more already found at or below $E_{\rm med}$. The total would exceed one.
- An interval entirely below $E_{\rm med}$ holds less than one half, by the definition of $E_{\rm med}$.

The median is also tied to the bare energy. The function $F(a)=\sum_nW_n|E_n-a|$ has a slope equal to the weight below $a$ minus the weight above it, so it is smallest at the median. Therefore
$$
|E_{\rm med}-\varepsilon_c|
=\Big|\sum_nW_n(E_n-E_{\rm med})\Big|
\le F(E_{\rm med})\le F(\varepsilon_c)\le\sigma .
$$
The equality uses the centroid rule, and the last step is the Cauchy–Schwarz inequality.

Now choose a half-width $w$, the energy resolution the application requires, before looking at the spectrum. Accept $E_{\rm med}(\mathbf k)$ as a band energy if
$$
\sum_{|E_n-E_{\rm med}|\le w}W_n(\mathbf k)>\frac12 .
$$
The conduction edge is the lowest accepted energy over the Brillouin zone. Rejected momenta must be reported, because a broad feature below the accepted edge would undermine the assignment. Summing over a window also removes the arbitrary choice of eigenvectors within a degenerate level, provided that the whole level lies inside.

## Two limits that give the window its meaning

**One nearby metal level.** Let a metal level $\varepsilon_m$ couple to $\varepsilon_c$ with strength $v$, and let $\delta=\varepsilon_c-\varepsilon_m$. The eigenvalues are
$$
E_\pm=\frac{\varepsilon_c+\varepsilon_m}{2}\pm\frac D2,\qquad D=\sqrt{\delta^2+4|v|^2}.
$$
The sum rule is $W_++W_-=1$. The centroid rule becomes $(W_+-W_-)D/2=\varepsilon_c-(\varepsilon_c+\varepsilon_m)/2=\delta/2$. Solving the pair gives
$$
W_\pm=\frac12\left(1\pm\frac{\delta}{D}\right).
$$
Far from resonance one state holds nearly all the weight. At $\delta=0$ each holds half, and the levels are $2|v|$ apart. If $2|v|>w$, the window around one level misses the other and the momentum is rejected: there are two hybrid branches and no single conduction level. This rejection occurs only at exact resonance. For any $\delta\ne0$ one branch holds more than half the weight and is accepted, and the accepted energy jumps by about $2|v|$ as $\delta$ changes sign. For $|v|=0.1$ eV and $\delta=\pm0.01$ eV the weight is 0.525 and the median lies at $\varepsilon_c\pm0.095$ eV. A window weight only slightly above one half may therefore mark a hybrid branch rather than a band, and it should be reported together with the energy.

**A thick metal.** Write the resolvent equation $(z-H)\psi=|c,\mathbf k\rangle$ with a monolayer part $x$ and a metal part $y$. Let $B$ be the block of $V$ that takes metal states into the monolayer:
$$
(z-H_{\rm ML})x-By=|c,\mathbf k\rangle,\qquad
-B^\dagger x+(z-H_{\rm metal})y=0 .
$$
The second equation gives $y=(z-H_{\rm metal})^{-1}B^\dagger x$. Substitution into the first gives
$$
\left[z-H_{\rm ML}-B(z-H_{\rm metal})^{-1}B^\dagger\right]x=|c,\mathbf k\rangle .
$$
The metal acts through an energy-dependent self-energy. Suppose that its coupling of $|c,\mathbf k\rangle$ to other monolayer states is negligible, that the metal levels form a continuum, and that the self-energy varies little across the peak. Its real part then shifts the peak to $E_0$, and its imaginary part $-\gamma$ broadens it:
$$
A(E)=\frac1\pi\frac{\gamma}{(E-E_0)^2+\gamma^2},\qquad
\int_{E_0-w}^{E_0+w}A\,dE=\frac2\pi\arctan\frac w\gamma .
$$
The integral exceeds one half when $w>\gamma$. In this limit the criterion accepts a resonance whose half-width at half-maximum is smaller than the chosen resolution. The weight of a single eigenstate is no substitute, since it tends to zero as the metal levels become dense.

## Nonorthogonal orbitals

Many local-orbital calculations have an overlap matrix $S$, with $HC=SCE$ and $C^\dagger SC=1$. The second relation implies $CC^\dagger=S^{-1}$. Let the column $v$ represent $|c,\mathbf k\rangle$, and take the monolayer orbitals as orthonormal among themselves, so that $v^\dagger Sv=1$. The inner product with eigenvector $C_n$ is $v^\dagger SC_n$, and
$$
\sum_n|v^\dagger SC_n|^2=v^\dagger SCC^\dagger Sv=v^\dagger Sv=1 .
$$
Omitting $S$ gives $\sum_n|v^\dagger C_n|^2=v^\dagger S^{-1}v$ instead. In the example, a contact overlap of 0.20 makes this sum 1.0099, an excess of 1%, while the correct sum is 1.000000. An excess of this kind can offset weight missing from a short band list, so the metric should be settled first.

## A worked contact

The monolayer is a honeycomb with two orbitals per cell, at energies $-0.40\pm0.90$ eV, and nearest-neighbour hopping 1.25 eV. Its lattice constant is 0.316 nm. The metal is a half-filled, four-layer fcc(111) slab with one $s$ orbital per atom and hopping of magnitude 0.70 eV. Contact hopping reaches only the top metal layer and has magnitude $0.25\,e^{-(r-0.30)/0.05}$ eV, with $r$ in nm. Energies are measured from the Fermi level of the uncoupled slab, found on a $6\times6$ mesh of supercell momenta, and spin is omitted. This mesh is coarse: a $60\times60$ mesh puts the four-layer Fermi level 27 meV lower and, with the zero reset accordingly, changes the valley median given below from 0.525 to 0.530 eV.

A $4\times4$ monolayer cell, of edge 1.264 nm, matches a rotated $\sqrt{19}\times\sqrt{19}$ metal cell if the metal is stretched by 0.69%. There are $2\times16+4\times19=108$ orbitals, and 16 monolayer momenta fold onto each $\mathbf K$.

At the valley the bare energy is $-0.40+0.90=0.50$ eV. The leading coupled states are:

| $E_n$ (eV) | conduction weight | other monolayer | metal |
|---:|---:|---:|---:|
| 0.525 | 0.830 | 0.004 | 0.166 |
| 0.325 | 0.121 | 0.011 | 0.868 |
| 0.322 | 0.034 | 0.014 | 0.952 |
| 1.231 | 0.010 | 0.031 | 0.959 |
| −0.326 | 0.003 | 0.002 | 0.995 |

The first state alone carries more than half the weight, so the median is 0.525 eV. With $w=0.05$ eV the window contains 0.83, and the energy is accepted. The lowest empty supercell state at this folded momentum lies at 0.170 eV, but its conduction weight is 0.00004. It is not the monolayer edge.

The centroid rule accounts for the upward shift of 25 meV. Multiplying each weight by its distance from 0.50 eV gives, in table order and in meV,
$$
20.9-21.2-6.1+7.3-2.6=-1.7 .
$$
The unlisted states supply the remaining +1.7. Weight transferred to metal states below the bare energy is balanced mainly by the main peak moving up.

The bound is $\sigma=123$ meV, about five times the shift. The same distances, squared and weighted, show why. The last two listed states and the unlisted ones hold about 1.5% of the weight but supply about 65% of $\sigma^2$. Distant weight enlarges the variance without moving the median much.

A scan of 576 momenta over the zone accepts 552 and rejects 24. No rejected momentum has a median below the accepted edge. The minimum is at the valley, and a finer grid with spacing 0.15 nm$^{-1}$ leaves it there. The numerical output below gives further digits.

## How far the example can be trusted

The table changes one property at a time and evaluates the valley, without a new zone scan. Each slab has its own uncoupled Fermi level as zero, found on the same $6\times6$ mesh. With a $60\times60$ mesh the thickness spread discussed below is 66 meV instead of 61 meV.

| case | median (eV) | weight in window |
|:---|---:|---:|
| 4 layers | 0.525 | 0.83 |
| 8 layers | 0.465 | 0.70 |
| 12 layers | 0.491 | 0.83 |
| 4 layers, contact hopping ×2 | 0.561 | 0.67 |
| 4 layers, contact hopping ×4 | 0.523 | 0.25 |

The three thicknesses span 61 meV, and the shift from 0.50 eV changes sign. The 25 meV shift therefore belongs to the four-layer slab and is not a converged property of the contact. All three spectra pass the window criterion, so acceptance does not establish convergence with thickness.

Fourfold contact hopping leaves the median near the bare energy, yet only a quarter of the weight lies in the window. The assignment is rejected. A plausible median is not evidence of a band.

A lateral shift of the metal by (0.10, 0.05) nm changes neither the median nor the window weight in the printed digits. Part of the reason is geometric. Shifting the metal by a lattice vector of either layer gives an equivalent contact. Since 16 and 19 have no common factor, the two sets of vectors together generate a triangular lattice of spacing $1.264/\sqrt{16\times19}=0.072$ nm. Every shift is thus equivalent to one of at most $0.072/\sqrt3=0.042$ nm. The smooth decay of the hopping also matters. Over a grid of inequivalent shifts the median varies by only about 0.0001 meV. If the decay length is cut from 0.05 to 0.01 nm and the hopping is rescaled to keep $\sigma$ the same, the variation grows to about 0.04 meV.

## Choosing the settings

- **Projector:** use the isolated monolayer's conduction eigenvector at each $\mathbf k$, with the overlap metric where orbitals are nonorthogonal.
- **Number of bands:** report the raw captured weight and do not rescale it. An interval holding more than 0.5 of the original unit weight contains the median whatever is missing. Below 0.5 in total, the list cannot support an assignment.
- **Window:** set $w$ from the required energy resolution. In the thick-metal limit above, this also sets the largest accepted half-width.
- **Momentum scan:** cover the whole primitive zone, then refine near the minimum. List rejected momenta and their medians.
- **Slab thickness:** first converge the metal's Fermi level with the momentum mesh at each thickness. Then increase the thickness until, over several successive increases, the median stays within the required energy resolution and the window weight stays clearly on one side of one half. One small change is not enough: in the example, with each Fermi level taken from the $60\times60$ mesh, the median moves by about 16 meV from 12 to 16 layers, but by about 28 meV from 24 to 32. A resolution of 25 meV has therefore not been reached even there.

## Relation to a real contact

The lattice constants, gap and band velocity are roughly those of MoS$_2$ on gold. The contact hopping and band alignment are assumed, so the 0.5 eV barrier is largely an input. Real gold has $d$ states, and MoS$_2$ has more orbitals and spin–orbit coupling. The largest omission is probably electrostatic: the model has no self-consistent interface dipole or image-charge screening. An unscreened point charge 0.30 nm from an ideal metal has an image energy of 1.20 eV. This sets a scale for the possible error and is not a correction to add, since the monolayer's own polarization reduces it and the chosen gap may already include part of it. By comparison, coupling lowers the model's Fermi level by only a few meV. For nondegenerate thermionic emission at 300 K, where $k_BT=25.9$ meV, the 61 meV thickness spread alone would change the Boltzmann factor by $e^{61/25.9}\approx10$, other factors being fixed. A disordered or chemically reacted interface also breaks the monolayer's translation symmetry. Weights can still be computed for a supercell model of it, but a narrow peak at one $\mathbf k$ is then less assured, and the window criterion must be applied afresh.

## Numbers as computed

```
monolayer lattice constant 0.316 nm; gap 1.80 eV; hopping 1.25 eV
midgap -0.40 eV; metal hopping 0.70 eV; metal layers 4
contact hopping 0.25 eV; height 0.30 nm; decay 0.05 nm
supercell edge 1.264 nm; orbitals 108; folded momenta 16
metal lattice constant: free 0.288 nm, in cell 0.2900 nm
metal strain 0.69 percent
valley |k| 13.256 1/nm
valley folded to supercell fractions [ 0.3333 -0.3333]
largest state-sum error 3.4e-15; momentum-sum error 1.6e-15
leading states at valley: energy eV, conduction, other monolayer, metal weight
    0.5252   0.8300   0.0037   0.1663
    0.3252   0.1210   0.0111   0.8678
    0.3215   0.0343   0.0138   0.9519
    1.2306   0.0100   0.0313   0.9586
   -0.3255   0.0032   0.0016   0.9952
lowest empty state at folded valley 0.1697 eV, conduction weight 0.00004
bare edge 0.5000 eV; full centroid 0.5000 eV
weighted median at valley 0.5252 eV; shift 25.2 meV
bound sigma at valley 122.9 meV
window half-width 0.05 eV; weight inside 0.8300
zone scan: momenta 576, accepted 552, rejected 24
zone-scan edge 0.5252 eV at 0.000 1/nm from a valley
rejected momenta with median below that edge: 0
fine grid: momenta 81, accepted 81, spacing 0.15 1/nm
fine-grid edge 0.5252 eV at 0.000 1/nm from valley
list cut at 0.20 eV: captured weight 0.0032, false edge -0.3255 eV
nonorthogonal case: contact overlap 0.20, metric sum 1.000000, naive sum 1.009871
variants at valley: median eV, window weight, 25-75 percent range meV
  reference: 0.5252 0.8300 0.0
  8 metal layers: 0.4646 0.7015 125.1
  12 metal layers: 0.4911 0.8288 0.0
  contact hopping x2: 0.5613 0.6662 313.9
  contact hopping x4: 0.5225 0.2520 519.7
  registry shift (0.10, 0.05) nm: 0.5252 0.8300 0.0
  metal hopping without strain: 0.5261 0.8241 0.0
Fermi-level movement on coupling -4.0 meV
thermal energy at 300 K 25.9 meV
unscreened image-charge energy at contact height 1.20 eV
```
